\section*{Premises and conventions}

A nanowire is cut into slices $s=1,\dots,M$. Each slice holds sites $i$, one orthonormal orbital per site. The one-electron Hamiltonian $H$ couples a slice to itself and to its nearest neighbours. The source contact acts on slice $1$ and the drain contact on slice $M$. The state is steady, and formulas are written per spin unless a factor 2 is stated.

With $c_i$ the annihilation operator of site $i$, the correlation functions are
\begin{equation}
G^<_{ij}(t)=\frac{i}{\hbar}\langle c_j^\dagger(0)c_i(t)\rangle,\qquad
G^>_{ij}(t)=-\frac{i}{\hbar}\langle c_i(t)c_j^\dagger(0)\rangle ,
\label{def}
\end{equation}
and energy functions follow from $G(E)=\int dt\,e^{iEt/\hbar}G(t)$. In energy space they obey
\begin{equation}
G^R=(E-H-\Sigma^R)^{-1},\quad G^A=(G^R)^\dagger,\quad
G^{\lessgtr}=G^R\Sigma^{\lessgtr}G^A .
\label{keldysh}
\end{equation}
The self-energies are sums of contact and phonon parts. They are block-diagonal in the slices, $\Sigma^{\lessgtr}$ are anti-Hermitian, and
\begin{equation}
\Sigma^R-\Sigma^A=\Sigma^>-\Sigma^<,\qquad \Sigma^A=(\Sigma^R)^\dagger .
\label{spectral}
\end{equation}

Every site carries its own phonon mode of energy $\hbar\omega$, with coupling $g_i\,c_i^\dagger c_i B_i$ and $B_i=b_i+b_i^\dagger$. The modes stay in thermal equilibrium with mean occupation $N=1/(e^{\hbar\omega/k_BT}-1)$. The static mean-field term is included in $H$. The self-consistent Born premise is
\begin{equation}
\Sigma^<_{ii}(t)=g_i^2\langle B_i(0)B_i(t)\rangle G^<_{ii}(t),\qquad
\Sigma^>_{ii}(t)=g_i^2\langle B_i(t)B_i(0)\rangle G^>_{ii}(t),
\label{born}
\end{equation}
with zero phonon self-energy between different sites. The functions $G^{\lessgtr}$ on the right are the full ones, the same that solve \eqref{keldysh}.

\section*{Step 1: from time to energy}

\textbf{Predict.} An electron arrives at energy $E$ after absorbing a phonon. At which energy did it start, and which factor, $N$ or $N+1$, belongs to the process?

The mode evolves as $B_i(t)=b_ie^{-i\omega t}+b_i^\dagger e^{i\omega t}$. With $\langle b_i^\dagger b_i\rangle=N$ and $\langle b_ib_i^\dagger\rangle=N+1$,
\begin{equation}
\begin{aligned}
\langle B_i(0)B_i(t)\rangle&=Ne^{-i\omega t}+(N+1)e^{i\omega t},\\
\langle B_i(t)B_i(0)\rangle&=(N+1)e^{-i\omega t}+Ne^{i\omega t}.
\end{aligned}
\end{equation}
Under the Fourier convention above, a factor $e^{-i\omega t}$ turns $G(E)$ into $G(E-\hbar\omega)$, and $e^{i\omega t}$ turns it into $G(E+\hbar\omega)$. Hence
\begin{equation}
\begin{aligned}
\Sigma^<_{ii}(E)&=g_i^2\left[N\,G^<_{ii}(E-\hbar\omega)+(N+1)\,G^<_{ii}(E+\hbar\omega)\right],\\
\Sigma^>_{ii}(E)&=g_i^2\left[N\,G^>_{ii}(E+\hbar\omega)+(N+1)\,G^>_{ii}(E-\hbar\omega)\right].
\end{aligned}
\label{sigma}
\end{equation}
The answer to the question is the first term: the electron started at $E-\hbar\omega$, with weight $N$. In $\Sigma^>$ the shifts are exchanged, because there the electron leaves $E$.

\section*{Step 2: the balance at one site}

By \eqref{keldysh}, anti-Hermitian $\Sigma^{\lessgtr}$ give anti-Hermitian $G^{\lessgtr}$. Their diagonal elements are therefore imaginary, and real functions $n_i$ and $p_i$ exist with
\begin{equation}
G^<_{ii}(E)=i\,n_i(E),\qquad G^>_{ii}(E)=-i\,p_i(E).
\end{equation}
Here $n_i$ measures filled states and $p_i$ empty ones. The quantity to study is the phonon part of
\begin{equation}
C_i(E)=\Sigma^<_{ii}(E)G^>_{ii}(E)-\Sigma^>_{ii}(E)G^<_{ii}(E).
\end{equation}
Since $i\cdot(-i)=1$, substitution of \eqref{sigma} gives
\begin{equation}
\begin{aligned}
C_i(E)=g_i^2\big\{&[N n_i(E-\hbar\omega)+(N+1)n_i(E+\hbar\omega)]\,p_i(E)\\
&-[N p_i(E+\hbar\omega)+(N+1)p_i(E-\hbar\omega)]\,n_i(E)\big\}.
\end{aligned}
\label{four}
\end{equation}
The first line is scattering into $E$, and the second is scattering out of $E$.

\textbf{Predict.} Each of the four terms joins two energies. Which two terms join $E$ to $E+\hbar\omega$, and which two join $E$ to $E-\hbar\omega$?

Collect the terms by the pair of energies they join. Define the net downward traffic between $E+\hbar\omega$ and $E$,
\begin{equation}
R_i(E)=(N+1)\,n_i(E+\hbar\omega)p_i(E)-N\,n_i(E)p_i(E+\hbar\omega).
\label{traffic}
\end{equation}
The second and third terms of \eqref{four} form $R_i(E)$. The first and fourth form $-R_i(E-\hbar\omega)$. Therefore
\begin{equation}
C_i(E)=g_i^2\left[R_i(E)-R_i(E-\hbar\omega)\right].
\label{telescope}
\end{equation}
Electrons that drop from above enter $E$, and electrons that drop further leave it.

\section*{Step 3: integrate over energy}

Assume that $n_i(E)\,p_i(E+\hbar\omega)$ and $n_i(E+\hbar\omega)\,p_i(E)$ are absolutely integrable over the real line. Then $R_i$ is integrable too.

\textbf{Predict.} What does the substitution $E\to E+\hbar\omega$ do to the second term of \eqref{telescope}?

It maps the real line onto itself and turns $R_i(E-\hbar\omega)$ into $R_i(E)$. So
\begin{equation}
\int_{-\infty}^{\infty}C_i(E)\,dE
=g_i^2\left[\int R_i(E)\,dE-\int R_i(E)\,dE\right]=0
\label{zero}
\end{equation}
at every site. No equilibrium between electrons and phonons was assumed, and $g_i$ may vary from site to site.

The same cancellation works on a ladder of energies $E_k=\varepsilon+k\hbar\omega$. Summed over $k$, \eqref{telescope} telescopes. It also telescopes on a finite ladder, provided that every transition leaving the ladder is removed from both $\Sigma^<$ and $\Sigma^>$: the values of $R_i$ beyond the two ends are then zero.

\textbf{Check yourself.} Suppose $\Sigma^>$ used another coupling $g_i'$. What would remain of \eqref{zero}?

Shifting the energies of the in-scattering and out-scattering terms separately gives
\begin{equation}
\int C_i\,dE=(g_i^2-g_i'^2)\int\left[(N+1)n_i(E+\hbar\omega)p_i(E)+N n_i(E)p_i(E+\hbar\omega)\right]dE .
\end{equation}
With a nonzero integral on the right, the site would create or destroy electrons. Equal couplings remove this source.

\section*{Step 4: the current between slices}

Let $\rho_{ij}=\langle c_j^\dagger c_i\rangle$. The phonon coupling contains $c_i^\dagger c_i$ and commutes with every site occupation, so it moves no electron between slices. Transfer between slices comes from $H$ alone, through $i\hbar\,\dot\rho=[H,\rho]$. The part of this equation that links slices $s$ and $s+1$ gives the particle current from $s$ to $s+1$:
\begin{equation}
J_s=\frac{i}{\hbar}\,\mathrm{Tr}\left[H_{s,s+1}\rho_{s+1,s}-\rho_{s,s+1}H_{s+1,s}\right].
\end{equation}
At equal times, \eqref{def} and the inverse Fourier transform give $\rho=-i\int G^<(E)\,dE/2\pi$. Hence, with $h=2\pi\hbar$,
\begin{equation}
J_s=\frac1h\int j_s(E)\,dE,\qquad
j_s=\mathrm{Tr}\left[H_{s,s+1}G^<_{s+1,s}-G^<_{s,s+1}H_{s+1,s}\right].
\label{current}
\end{equation}

\textbf{Predict.} What is the trace of $[H,G^<]$ over the sites of slice $s$, expressed through $j_s$ and $j_{s-1}$?

The coupling within the slice contributes $\mathrm{Tr}[H_{ss},G^<_{ss}]=0$. The coupling to $s+1$ contributes $j_s$. The coupling to $s-1$ contributes $-j_{s-1}$, by the cyclic property of the trace. Thus
\begin{equation}
\mathrm{Tr}_s[H,G^<]=j_s(E)-j_{s-1}(E),
\label{divergence}
\end{equation}
with $j_0=j_M=0$, because $H$ has no slices beyond the ends.

\section*{Step 5: connect the current to the self-energies}

Multiply $G^<=G^R\Sigma^<G^A$ from the left by $(G^R)^{-1}$, and separately from the right by $(G^A)^{-1}$:
\begin{equation}
\begin{aligned}
(E-H)G^<&=\Sigma^RG^<+\Sigma^<G^A,\\
G^<(E-H)&=G^<\Sigma^A+G^R\Sigma^<.
\end{aligned}
\end{equation}
Subtract the first line from the second. The energy $E$ drops out:
\begin{equation}
[H,G^<]=G^<\Sigma^A+G^R\Sigma^<-\Sigma^RG^<-\Sigma^<G^A .
\label{comm}
\end{equation}
The self-energies are block-diagonal in the slices, so factors may be cycled inside the trace over one slice:
\begin{equation}
\mathrm{Tr}_s[H,G^<]=\mathrm{Tr}_s\left[(\Sigma^A-\Sigma^R)G^<+\Sigma^<(G^R-G^A)\right].
\label{cycled}
\end{equation}

\textbf{Predict.} Which identity for $G^R-G^A$ would bring in $G^>$?

From \eqref{keldysh} and \eqref{spectral},
\begin{equation}
G^R-G^A=G^R\left[(G^A)^{-1}-(G^R)^{-1}\right]G^A
=G^R(\Sigma^R-\Sigma^A)G^A=G^>-G^< .
\end{equation}
Insert this and \eqref{spectral} into \eqref{cycled}. The two products $\Sigma^<G^<$ cancel, and \eqref{divergence} becomes
\begin{equation}
j_s(E)-j_{s-1}(E)=\mathrm{Tr}_s\left[\Sigma^<G^>-\Sigma^>G^<\right].
\label{continuity}
\end{equation}
The Hermitian part of $\Sigma^R$ has dropped out of the balance.

\section*{Step 6: the conserved current}

In a slice without a contact, the right side of \eqref{continuity} is the sum of $C_i(E)$ over its sites. At a single energy this sum may differ from zero, so phonons can change $j_s(E)$ from slice to slice. Integrated over energy, it vanishes by \eqref{zero}:
\begin{equation}
J_s-J_{s-1}=\frac1h\sum_{i\in s}\int C_i(E)\,dE=0,\qquad 1<s<M .
\label{result}
\end{equation}
In slice 1 the source adds the injected current
\begin{equation}
j_S(E)=\mathrm{Tr}_1\left[\Sigma_S^<G^>-\Sigma_S^>G^<\right].
\end{equation}
In slice $M$ the drain removes $j_D(E)=-\mathrm{Tr}_M[\Sigma_D^<G^>-\Sigma_D^>G^<]$. The phonon terms of these slices also integrate to zero. Therefore
\begin{equation}
J_S=J_1=J_2=\dots=J_{M-1}=J_D .
\end{equation}
The total current is the same through every interface, while its distribution over energy may change.

\section*{Numerical illustration: three slices, two energies}

Take a model of a silicon nanowire with optical phonons of 63 meV at 300 K. The phonon occupation is $N=$ 0.0958. All other parameters are assumed. Three slices have one site each, with levels at 60, 30 and 0 meV. The coupling between neighbours is $-\tau$ with $\tau=$ 30 meV, and $g=$ 8 meV at every site.

Each contact has broadening $\Gamma=$ 60 meV, with $\Sigma^<=i\Gamma f$ and $\Sigma^>=-i\Gamma(1-f)$. The Fermi functions $f$ have chemical potentials of 100 meV in the source and −100 meV in the drain. The model sets $\Sigma^R=(\Sigma^>-\Sigma^<)/2$, which satisfies \eqref{spectral}.

Keep a ladder of two energies, 10 meV and 73 meV, and exclude transitions out of it. By Step 3, the sum over the two energies must then be conserved.

\textbf{Predict.} The upper current falls from one interface to the next. What must the lower current do?

Start without phonon self-energies, solve \eqref{keldysh}, update \eqref{sigma}, and repeat. After eight solutions the dimensionless spectral currents are:

\begin{center}
\begin{tabular}{lcccc}
 & source to 1 & 1 to 2 & 2 to 3 & 3 to drain\\
\hline
upper energy & 0.3064 & 0.2876 & 0.2259 & 0.2253\\
lower energy & 0.5167 & 0.5354 & 0.5972 & 0.5978\\
sum & 0.8231 & 0.8231 & 0.8231 & 0.8231
\end{tabular}
\end{center}

In slice 2, phonon emission outweighs absorption: the upper current falls and the lower current rises by the same amount. The relative mismatch between the sums on the two sides of slice 2 is 0.0012 after the second solution, where $\Sigma^{\lessgtr}$ still come from the previous $G^{\lessgtr}$. After the eighth it is 6.9 × 10⁻¹¹.

With a factor 2 for spin and elementary charge $q$, the ladder carries
\begin{equation}
\frac{dI}{d\varepsilon}=\frac{2q}{h}\sum_{k=0}^{1}j_s(\varepsilon+k\hbar\omega),
\end{equation}
which is 6.38 × 10⁻⁵ A/eV through every interface of this model.